# Why a chopped probe can misjudge total photocurrent per photon: a numerical check

```python
# RESULT UNDER TEST
# A weak, slowly chopped probe over bias light measures the slope efficiency
#   D = (1/q) dj/dPhi,  not the total efficiency  Y = j/(q Phi).
# For a photocurrent j = C Phi^m the two differ by the exponent: D = m Y.
# Symbols: j photocurrent density, Phi incident photon flux, q elementary charge,
# m exponent, eta collected holes per photon, p stored surface holes per area,
# k_t hole transfer constant, k_2 constant of the square-law hole loss,
# x = k_2 p / k_t at the bias point. Kinetic model of the sublinear current:
#   dp/dt = eta Phi - k_t p - k_2 p^2,  external current = q (eta Phi - k_2 p^2).
# Example: etching of n-GaN under ultraviolet light, round model parameters.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

q = const.e
# ---------- chosen inputs (cm, s, A, V unless named otherwise) ----------
wavelength_nm = 325.0
power = 10e-3             # W/cm2
current = 0.70e-3         # A/cm2
m = 0.6
k_t = 1.0e4               # 1/s

photon_energy = const.h * const.c / (wavelength_nm * 1e-9)
flux = power / photon_energy
Y = current / (q * flux)
D = m * Y
x = (1 - m) / (2 * m - 1)
eta = Y * (1 + x)
p_bias = current / (q * k_t)
k_2 = x * k_t / p_bias
assert 0 < eta < 1


# ---------- power law seen by a chopper and a lock-in ----------
def chopped_power_law(exponent, probe):
    """Fundamental of current over fundamental of light, relative to Y."""
    light = np.where(np.arange(400) < 200, 1 + probe, 1.0)
    response = np.fft.fft(light**exponent)[1] / np.fft.fft(light)[1]
    return response.real


def finite_probe(exponent, probe):
    return ((1 + probe)**exponent - 1) / probe


for exponent in (0.5, 0.6, 1.0, 1.5):
    assert abs(chopped_power_law(exponent, 1e-5) - exponent) < 1e-5
    for probe in (0.1, 1.0, 10.0):
        assert abs(chopped_power_law(exponent, probe)
                   - finite_probe(exponent, probe)) < 1e-10
small = 0.01
assert abs(chopped_power_law(m, small) - m * (1 + (m - 1) * small / 2)) < 2e-5


# ---------- steady state of the kinetic model, from its rate balance ----------
def steady_current(light, feedback=0.0):
    """Transferred current relative to the bias point; light is relative too."""
    supply = eta * flux * light / (k_t * p_bias)

    def balance(u):
        loss = k_2 * p_bias / k_t * u**2 * np.exp(feedback * (u - 1))
        return u + loss - supply
    return brentq(balance, 0.0, supply, xtol=1e-14, rtol=1e-14)


def slope(light, feedback=0.0):
    h = 1e-3 * light
    return (steady_current(light + h, feedback)
            - steady_current(light - h, feedback)) / (2 * h)


assert abs(steady_current(1.0) - 1) < 1e-10
assert abs(slope(1.0) - m) < 1e-5
assert abs(Y * slope(1.0) - eta / (1 + 2 * x)) < 1e-5
exponent_half = slope(0.5) * 0.5 / steady_current(0.5)
exponent_double = slope(2.0) * 2.0 / steady_current(2.0)
tangent_half = steady_current(0.5) / 0.5**m - 1
tangent_double = steady_current(2.0) / 2.0**m - 1

# Total current recovered by integrating slopes from darkness to the bias
nodes, weights = np.polynomial.legendre.leggauss(40)
recovered = sum(w / 2 * slope((z + 1) / 2) for z, w in zip(nodes, weights))
assert abs(recovered - 1) < 1e-5
levels = np.linspace(0, 1, 11)
levels[0] = 1e-6          # stands for a probe without bias light
ladder_slopes = np.array([slope(s) for s in levels])
ladder = np.sum((ladder_slopes[1:] + ladder_slopes[:-1]) / 2 * np.diff(levels))

# Three lamp lines with unequal collection: sum of slope times flux
share = np.array([0.2, 0.3, 0.5])
collection = np.array([0.9, 0.6, 0.8])
weight = collection / (share @ collection)
h = 1e-4
line_slopes = np.array([(steady_current(1 + h * w) - steady_current(1 - h * w))
                        / (2 * h) for w in weight])
spectral_sum = share @ line_slopes
assert abs(spectral_sum - m) < 1e-5


# ---------- nonlinear time integration with square-wave chopping ----------
def lock_in(freq, bias, probe):
    """Complex ratio of current and light fundamentals, electrons per photon."""
    period = 1 / freq
    omega = 2 * np.pi * freq
    offset = flux * Y if bias > 0 else 0.0

    def rhs(t, y, light):
        loss = k_2 * p_bias**2 * y[0]**2
        supply = eta * flux * light
        du = (supply - loss) / p_bias - k_t * y[0]
        signal = (supply - loss - offset) / (probe * flux)
        return [du, signal * np.cos(omega * t) / period,
                -signal * np.sin(omega * t) / period]

    state = np.array([1.0 if bias > 0 else 0.0, 0.0, 0.0])
    for _ in range(int(np.ceil(12 / (k_t * period))) + 1):
        state[1:] = 0.0   # keeps only the last period in the lock-in sums
        for start, light in ((0.0, bias + probe), (period / 2, bias)):
            run = solve_ivp(rhs, (start, start + period / 2), state,
                            method="LSODA", args=(light,), rtol=1e-9, atol=1e-11)
            assert run.success
            state = run.y[:, -1].copy()
    light_fundamental = 1 / (1j * np.pi)
    return (state[1] + 1j * state[2]) / light_fundamental


def linear_response(freq):
    s = 2j * np.pi * freq
    return eta * (k_t + s) / (k_t + 2 * k_2 * p_bias + s)


f_cross = k_t * np.sqrt((2 + 3 * x) / (2 + x)) / (2 * np.pi)
f_slow, f_fast = 10.0, 50e3
simulated = {f: lock_in(f, 1.0, 1e-3) for f in (f_slow, f_cross, f_fast)}
for f, value in simulated.items():
    # tolerance covers the second-order effect of the 0.1 percent probe
    assert abs(value - linear_response(f)) < 2e-3 * eta
assert abs(abs(simulated[f_slow]) / D - 1) < 3e-3
assert abs(abs(simulated[f_cross]) / Y - 1) < 5e-3
assert abs(simulated[f_fast]) > 0.97 * eta
whole_beam = lock_in(f_slow, 0.0, 1.0)
# tolerance covers switching transients, about 1/(k_t * half period)
assert abs(abs(whole_beam) / Y - 1) < 1e-2


# ---------- superlinear current: first-order loss, second-order transfer ------
def superlinear(ratio):
    """Total and slope efficiency per collected hole, from the rate balance."""
    def transferred(light):
        supply = (1 + ratio) * light
        u = brentq(lambda v: v + ratio * v**2 - supply, 0, supply,
                   xtol=1e-14, rtol=1e-14)
        return ratio * u**2 / (1 + ratio)
    d = 1e-4
    return transferred(1.0), (transferred(1 + d) - transferred(1 - d)) / (2 * d)


for ratio in (0.1, 1.0, 10.0):
    total, differential = superlinear(ratio)
    assert abs(total - ratio / (1 + ratio)) < 1e-8
    assert abs(differential - 2 * ratio / (1 + 2 * ratio)) < 1e-6
    assert total < differential < 1
super_total, super_slope = superlinear(1.0)
steep_m, steep_Y = 1.5, 0.8
steep_D = steep_Y * chopped_power_law(steep_m, 1e-5)
loss_change = (1.01 - steep_Y * 1.01**steep_m) - (1 - steep_Y)
assert steep_D > 1 and loss_change < 0

# ---------- etch rate: three holes per GaN formula unit ----------
a_nm, c_nm = 0.319, 0.5185        # rough lattice constants, two units per cell
unit_volume = np.sqrt(3) / 2 * a_nm**2 * c_nm / 2 * 1e-21
rate_true = current / (3 * q) * unit_volume * 1e7 * 60     # nm/min
rate_probe = D * flux / 3 * unit_volume * 1e7 * 60
target = 200.0
time_true, time_probe = target / rate_true, target / rate_probe
depth_actual = rate_true * time_probe

# ---------- size of neglected effects, rough cell and material values ----------
temperature = 298.15
C_H = 20e-6               # F/cm2
resistance = 10.0         # ohm cm2
donors, bending, eps_r = 1e17, 1.0, 9.0
eps = eps_r * const.epsilon_0 / 100
thermal_voltage = const.k * temperature / q
band_shift = q * p_bias / C_H
exponent_feedback = slope(1.0, band_shift / thermal_voltage)
width = np.sqrt(2 * eps * bending / (q * donors))
C_sc = eps / width
field = 2 * bending / width
f_RC = 1 / (2 * np.pi * resistance * C_sc)
attenuation = 1 / np.sqrt(1 + (f_fast / f_RC)**2)
absorption_depth, diffusion_length = 80e-7, 100e-7
reflection = ((2.7 - 1.35) / (2.7 + 1.35))**2
eta_estimate = (1 - reflection) * (1 - np.exp(-width / absorption_depth)
                                   / (1 + diffusion_length / absorption_depth))
# GaN + 3 h+ + 4 OH-  ->  Ga(OH)4-  + N2/2 ; 0.1 mol/L, 0.1 mm diffusion layer
faraday = q * const.N_A
limit = 0.75 * faraday * 5e-5 * 1e-4 / 0.01
heating = power * 0.05 / 6e-3     # 0.5 mm of still water, 6 mW/(cm K)

# ---------- output ----------
print(f"wavelength {wavelength_nm:.0f} nm; power {power*1e3:.0f} mW/cm2")
print(f"photon energy {photon_energy/q:.3f} eV")
print(f"photon flux {flux:.3e} 1/(cm2 s)")
print(f"current for one electron per photon {q*flux*1e3:.3f} mA/cm2")
print(f"photocurrent {current*1e3:.2f} mA/cm2; exponent m {m:.2f}")
print(f"total efficiency Y {Y:.4f}")
print(f"slope efficiency D {D:.4f}")
print(f"current inferred from D {D*q*flux*1e3:.3f} mA/cm2")
for probe in (0.01, 0.1, 1.0, 10.0):
    print(f"probe/bias {probe:g}: measured/Y {chopped_power_law(m, probe):.4f}")
print(f"k_t {k_t:.0f} 1/s; loss/transfer x {x:.3f}")
print(f"inferred collection eta {eta:.4f}")
print(f"stored holes p {p_bias:.3e} 1/cm2")
print(f"loss constant k_2 {k_2:.3e} cm2/s")
print(f"model exponent at half light {exponent_half:.3f}")
print(f"model exponent at double light {exponent_double:.3f}")
print(f"model minus power law, half light {100*tangent_half:.2f} %")
print(f"model minus power law, double light {100*tangent_double:.2f} %")
print(f"slope integral / true current {recovered:.6f}")
print(f"11-level trapezoid current {ladder*current*1e3:.3f} mA/cm2")
print(f"three-line spectral sum / true current {spectral_sum:.4f}")
for f, value in simulated.items():
    print(f"chop {f:.1f} Hz: magnitude {abs(value):.4f}, "
          f"phase {np.degrees(np.angle(value)):.2f} deg")
print(f"whole beam chopped at {f_slow:.0f} Hz: magnitude {abs(whole_beam):.4f}")
print(f"relaxation corner {k_t*(1+2*x)/(2*np.pi):.0f} Hz")
print(f"second-order transfer, x=1: Y {super_total:.4f}, D {super_slope:.4f}")
print(f"power law m {steep_m}, Y {steep_Y}: D {steep_D:.4f}")
print(f"its loss change for 1 % more light {loss_change:.5f} per photon")
print(f"GaN formula-unit volume {unit_volume*1e21:.5f} nm3")
print(f"etch rate true {rate_true:.2f} nm/min; from D {rate_probe:.2f} nm/min")
print(f"time for {target:.0f} nm: true {time_true:.2f} min; "
      f"from D {time_probe:.2f} min")
print(f"depth after the time from D {depth_actual:.1f} nm")
print(f"Helmholtz capacitance {C_H*1e6:.0f} uF/cm2; T {temperature:.2f} K")
print(f"band-edge shift {band_shift*1e3:.2f} mV; kT/q {thermal_voltage*1e3:.2f} mV")
print(f"exponent with band-edge feedback {exponent_feedback:.3f}")
print(f"donors {donors:.0e} 1/cm3; band bending {bending:.1f} V")
print(f"depletion width {width*1e7:.1f} nm; peak field {field/1e6:.3f} MV/cm")
print(f"space-charge/Helmholtz capacitance {C_sc/C_H:.5f}")
print(f"cell resistance {resistance:.0f} ohm cm2; "
      f"ohmic drop {current*resistance*1e3:.1f} mV")
print(f"RC corner {f_RC/1e3:.0f} kHz; factor at 50 kHz {attenuation:.3f}")
print(f"reflection {reflection:.3f}; estimated eta {eta_estimate:.3f}")
print(f"hydroxide-limited current {limit*1e3:.1f} mA/cm2")
print(f"heating by the light {heating:.3f} K")
print("every check passed")
```

Running it gives:

```
wavelength 325 nm; power 10 mW/cm2
photon energy 3.815 eV
photon flux 1.636e+16 1/(cm2 s)
current for one electron per photon 2.621 mA/cm2
photocurrent 0.70 mA/cm2; exponent m 0.60
total efficiency Y 0.2670
slope efficiency D 0.1602
current inferred from D 0.420 mA/cm2
probe/bias 0.01: measured/Y 0.5988
probe/bias 0.1: measured/Y 0.5885
probe/bias 1: measured/Y 0.5157
probe/bias 10: measured/Y 0.3215
k_t 10000 1/s; loss/transfer x 2.000
inferred collection eta 0.8011
stored holes p 4.369e+11 1/cm2
loss constant k_2 4.578e-08 cm2/s
model exponent at half light 0.639
model exponent at double light 0.571
model minus power law, half light -1.27 %
model minus power law, double light -1.04 %
slope integral / true current 1.000000
11-level trapezoid current 0.717 mA/cm2
three-line spectral sum / true current 0.6000
chop 10.0 Hz: magnitude 0.1602, phase 0.29 deg
chop 2250.8 Hz: magnitude 0.2670, phase 38.95 deg
chop 50000.0 Hz: magnitude 0.7916, phase 7.22 deg
whole beam chopped at 10 Hz: magnitude 0.2670
relaxation corner 7958 Hz
second-order transfer, x=1: Y 0.5000, D 0.6667
power law m 1.5, Y 0.8: D 1.2000
its loss change for 1 % more light -0.00203 per photon
GaN formula-unit volume 0.02285 nm3
etch rate true 19.96 nm/min; from D 11.98 nm/min
time for 200 nm: true 10.02 min; from D 16.70 min
depth after the time from D 333.3 nm
Helmholtz capacitance 20 uF/cm2; T 298.15 K
band-edge shift 3.50 mV; kT/q 25.69 mV
exponent with band-edge feedback 0.569
donors 1e+17 1/cm3; band bending 1.0 V
depletion width 99.7 nm; peak field 0.201 MV/cm
space-charge/Helmholtz capacitance 0.00399
cell resistance 10 ohm cm2; ohmic drop 7.0 mV
RC corner 199 kHz; factor at 50 kHz 0.970
reflection 0.111; estimated eta 0.775
hydroxide-limited current 36.2 mA/cm2
heating by the light 0.083 K
every check passed
```
